# How much a 3 mV trap shift changes the subthreshold current: verification in Python

```python
# Result under test: in subthreshold, a threshold rise dV at fixed gate voltage
# changes the current by the factor 10**(-dV/S); dV = 3 mV and S = 80 mV/decade
# give a drop of about 8.3 percent.
# S: gate voltage per decade of current. Trap: one captured electron (charge -q).
# Independent road: nonlinear Poisson equation in oxide and silicon (SI units),
# electron sheet density from its solution, current = q*mu*(W/L)*density*Vd.
# A 2D conduction network sizes the effect of the trap being a point charge in a
# channel that is uniform before capture; source and drain barriers are left out.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

q, k_B, eps0 = const.e, const.k, const.epsilon_0
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
shift, swing_given = 3e-3, 80e-3
t_ox, length, temp = 3e-9, 70e-9, 300.0
gap, ni_300 = 1.12, 1e16          # eV and 1/m^3, rough silicon values
mobility, v_drain = 0.020, 0.010  # m^2/Vs and V
v_gate = 0.25
c_ox = eps_ox / t_ox
width = q / (c_ox * shift * length)
area = width * length
one_electron = 1 / area


def bulk_values(doping, T):
    """Thermal voltage, intrinsic density, Fermi potential, flat-band voltage."""
    vt = k_B * T / q
    ni = ni_300 * (T / 300)**1.5 * np.exp(
        -gap * q / (2 * k_B) * (1 / T - 1 / 300))
    phi_f = vt * np.log(doping / ni)
    return vt, ni, phi_f, -(gap / 2 + phi_f)


def solve_device(vg, doping, T=temp, trap=0.0, trap_depth=0.0, n_ox=60):
    """Return electron sheet density (1/m^2) and surface potential (V)."""
    vt, ni, phi_f, v_fb = bulk_values(doping, T)
    h = t_ox / n_ox
    n_total = 21 * n_ox           # silicon depth is 20 oxide thicknesses
    x = (np.arange(n_total + 1) - n_ox) * h
    coupling = np.where(np.arange(n_total) < n_ox, eps_ox, eps_si) / h
    weight = np.where(x > h / 2, h, 0.0)
    weight[n_ox] = h / 2
    fixed = np.zeros(n_total + 1)
    fixed[n_ox - int(round(trap_depth / h))] = -q * trap
    guess = 0.8
    depletion = np.sqrt(2 * eps_si * guess / (q * doping))
    psi = guess * np.clip(1 - x / depletion, 0, None)**2
    psi[:n_ox + 1] = np.linspace(vg - v_fb, guess, n_ox + 1)
    psi[-1] = 0.0
    for _ in range(400):
        holes = doping * np.exp(-psi / vt)
        electrons = ni**2 / doping * np.exp((psi - v_drain / 2) / vt)
        charge = q * (holes - electrons - doping) * weight + fixed
        flux = coupling * np.diff(psi)
        residual = flux[1:] - flux[:-1] + charge[1:-1]
        bands = np.zeros((3, n_total - 1))
        bands[0, 1:] = coupling[1:-1]
        bands[2, :-1] = coupling[1:-1]
        bands[1] = (-(coupling[1:] + coupling[:-1])
                    - q / vt * ((holes + electrons) * weight)[1:-1])
        step = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    electrons = ni**2 / doping * np.exp((psi - v_drain / 2) / vt)
    return np.sum(electrons * weight), psi[n_ox]


def measured_swing(doping, T=temp):
    """Swing read from a gate window of 80 mV, about one decade wide."""
    high = solve_device(v_gate + 0.04, doping, T)[0]
    low = solve_device(v_gate - 0.04, doping, T)[0]
    return 0.08 / np.log10(high / low)


def device_drop(vg, doping, T=temp, n_ox=60):
    empty = solve_device(vg, doping, T, n_ox=n_ox)[0]
    filled = solve_device(vg, doping, T, one_electron, n_ox=n_ox)[0]
    return 1 - filled / empty


def constant_current_shift(doping, trap_depth):
    target = solve_device(v_gate, doping)[0]

    def mismatch(dv):
        density = solve_device(v_gate + dv, doping, trap=one_electron,
                               trap_depth=trap_depth)[0]
        return np.log(density / target)
    return brentq(mismatch, -0.01, 0.02, xtol=1e-10)


# Formula and its variants
ratio = 10**(-shift / swing_given)
drop = 1 - ratio
linear_drop = np.log(10) * shift / swing_given
rise = 1 / ratio - 1
assert abs(drop - 0.083) < 0.0005
assert drop < linear_drop < rise

# Device whose computed swing is the given one
doping = brentq(lambda a: measured_swing(a) - swing_given, 1e24, 3e24, xtol=1e17)
vt, ni, phi_f, v_fb = bulk_values(doping, temp)
density, psi_s = solve_device(v_gate, doping)
current = q * mobility * width / length * density * v_drain
gamma = np.sqrt(2 * eps_si * q * doping) / c_ox
v_threshold = v_fb + 2 * phi_f + gamma * np.sqrt(2 * phi_f)

# Translation of the transfer curve, for a trap at the interface and inside
shift_interface = constant_current_shift(doping, 0.0)
shift_inside = constant_current_shift(doping, 1e-9)
assert abs(shift_interface - shift) < 1e-6
assert abs(shift_inside - shift * (1 - 1e-9 / t_ox)) < 1e-6

# Current drop from Poisson against the swing formula.
# Tolerance: the swing is an average over 80 mV, the shift spans only 3 mV.
drop_device = device_drop(v_gate, doping)
drop_fine = device_drop(v_gate, doping, n_ox=120)
assert abs(drop_device - drop) < 3e-4
assert abs(drop_fine - drop_device) < 1e-4
biases = [0.15, 0.20, 0.30]
drops_bias = [device_drop(v, doping) for v in biases]
assert max(abs(d - drop) for d in drops_bias) < 3e-3
drop_strong = device_drop(1.0, doping)
assert drop_strong < 0.02

# Capacitive divider; it omits the thinning of the inversion layer (about 2 %)
w_dep = np.sqrt(2 * eps_si * (psi_s - vt) / (q * doping))
c_dep = eps_si / w_dep
ideality = 1 + c_dep / c_ox
swing_divider = np.log(10) * vt * ideality
assert abs(swing_divider / swing_given - 1) < 0.03

# Warm device
hot = 358.15
swing_hot = measured_swing(doping, hot)
drop_hot = device_drop(v_gate, doping, hot)
assert abs(drop_hot - (1 - 10**(-shift / swing_hot))) < 1e-3
assert swing_hot > swing_given and drop_hot < drop_device


def point_trap_drop(depth, nx, ny, strength=1.0):
    """Drop for a central point charge; depth is that of the electrons.
    The potential is scaled to keep the area mean of a uniform sheet charge."""
    dx, dy = length / nx, width / ny
    kx = 2 * np.pi * np.fft.fftfreq(nx, dx)
    ky = 2 * np.pi * np.fft.fftfreq(ny, dy)
    k = np.hypot(kx[:, None], ky[None, :])
    k[0, 0] = 1e3                 # stands for the limit k -> 0
    kernel = q / (eps_ox * k / np.tanh(k * t_ox)
                  + eps_si * k / np.tanh(k * w_dep))
    decay = np.sinh(k * (w_dep - depth)) / np.sinh(k * w_dep)
    kernel *= decay / decay[0, 0]
    bump = np.real(np.fft.ifft2(kernel)) / (dx * dy)
    bump = np.roll(bump, (nx // 2, ny // 2), axis=(0, 1))
    g = np.exp(-strength * bump / vt)
    index = np.arange(nx * ny).reshape(nx, ny)
    gx = 2 / (1 / g[1:] + 1 / g[:-1]) * dy / dx
    gy = 2 / (1 / g[:, 1:] + 1 / g[:, :-1]) * dx / dy
    a = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    b = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    link = np.concatenate([gx.ravel(), gy.ravel()])
    diagonal = (np.bincount(a, link, nx * ny) + np.bincount(b, link, nx * ny))
    source, drain = 2 * g[0] * dy / dx, 2 * g[-1] * dy / dx
    diagonal[index[0]] += source
    diagonal[index[-1]] += drain
    rows = np.concatenate([a, b, index.ravel()])
    cols = np.concatenate([b, a, index.ravel()])
    values = np.concatenate([-link, -link, diagonal])
    matrix = coo_matrix((values, (rows, cols))).tocsc()
    rhs = np.zeros(nx * ny)
    rhs[index[0]] = source
    u = spsolve(matrix, rhs).reshape(nx, ny)
    conductance = np.sum(source * (1 - u[0]))
    return 1 - conductance * length / width


mean_bump = shift / ideality
weak = 1e-3
weak_drop = point_trap_drop(1e-9, 70, 66, weak)
weak_ratio = weak_drop / (weak * mean_bump / vt)
assert abs(weak_ratio - 1) < 0.01
point_coarse = point_trap_drop(1e-9, 70, 66)
point_1nm = point_trap_drop(1e-9, 140, 132)
point_2nm = point_trap_drop(2e-9, 140, 132)
assert abs(point_1nm - point_coarse) < 3e-3
uniform_drop = 1 - np.exp(-mean_bump / vt)
point_shift = -swing_given * np.log10(1 - point_1nm)

# Other neglected effects
field = (v_gate - v_fb - psi_s) / t_ox
channel_electrons = density * area
decay_constant = np.sqrt(2 * 0.5 * const.m_e * 3.1 * q) / const.hbar
tunnel_current = q * 1e17 * area * 1e13 * np.exp(-2 * decay_constant * t_ox)
assert tunnel_current < 1e-3 * current
assert channel_electrons < 1

print(f"Threshold shift: {shift*1e3:.1f} mV")
print(f"Given swing: {swing_given*1e3:.1f} mV/decade")
print(f"Exponent shift/swing: {shift/swing_given:.4f}")
print(f"Current ratio filled/empty: {ratio:.5f}")
print(f"Current drop from formula: {100*drop:.3f} %")
print(f"Linear estimate of drop: {100*linear_drop:.3f} %")
print(f"Rise relative to lower level: {100*rise:.3f} %")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Channel length: {length*1e9:.1f} nm")
print(f"Channel width for 3 mV: {width*1e9:.2f} nm")
print(f"Oxide capacitance: {c_ox*100:.3f} uF/cm2")
print(f"Temperature: {temp:.0f} K")
print(f"Thermal voltage: {vt*1e3:.3f} mV")
print(f"Doping giving the swing: {doping*1e-6:.3e} cm^-3")
print(f"Threshold voltage (classical): {v_threshold:.3f} V")
print(f"Gate bias: {v_gate:.2f} V; drain bias: {v_drain*1e3:.0f} mV")
print(f"Assumed mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Empty-trap current: {current*1e12:.3g} pA")
print(f"Surface potential: {psi_s:.4f} V")
print(f"Depletion width: {w_dep*1e9:.2f} nm")
print(f"Depletion capacitance: {c_dep*100:.3f} uF/cm2")
print(f"Swing from capacitive divider: {swing_divider*1e3:.2f} mV/decade")
print(f"Poisson shift, interface trap: {shift_interface*1e3:.4f} mV")
print(f"Poisson shift, trap 1 nm inside: {shift_inside*1e3:.4f} mV")
print(f"Poisson current drop: {100*drop_device:.3f} %")
print(f"Change on halving mesh: {100*(drop_fine-drop_device):.5f} points")
for v, d in zip(biases, drops_bias):
    print(f"Poisson drop at gate {v:.2f} V: {100*d:.3f} %")
print(f"Poisson drop at gate 1.00 V: {100*drop_strong:.3f} %")
print(f"Swing at {hot-273.15:.0f} C: {swing_hot*1e3:.2f} mV/decade")
print(f"Poisson drop at {hot-273.15:.0f} C: {100*drop_hot:.3f} %")
print(f"Mean surface-potential change: {mean_bump*1e3:.3f} mV")
print(f"Network, weak charge / area average: {weak_ratio:.4f}")
print(f"Uniform-charge drop, divider model: {100*uniform_drop:.2f} %")
print(f"Point-charge drop, electrons 1 nm deep: {100*point_1nm:.2f} %")
print(f"Point-charge drop, electrons 2 nm deep: {100*point_2nm:.2f} %")
print(f"Network mesh change: {100*(point_1nm-point_coarse):.3f} points")
print(f"Equivalent shift, 1 nm case: {point_shift*1e3:.2f} mV")
print(f"Oxide field: {field*1e-8:.2f} MV/cm")
print(f"Mean number of channel electrons: {channel_electrons:.2e}")
print(f"Tunnelling estimate, rectangular barrier: {tunnel_current:.1e} A")
print("checks complete")
```

Running it gives:

```
Threshold shift: 3.0 mV
Given swing: 80.0 mV/decade
Exponent shift/swing: 0.0375
Current ratio filled/empty: 0.91728
Current drop from formula: 8.272 %
Linear estimate of drop: 8.635 %
Rise relative to lower level: 9.018 %
Oxide thickness: 3.0 nm
Channel length: 70.0 nm
Channel width for 3 mV: 66.28 nm
Oxide capacitance: 1.151 uF/cm2
Temperature: 300 K
Thermal voltage: 25.852 mV
Doping giving the swing: 1.263e+18 cm^-3
Threshold voltage (classical): 0.475 V
Gate bias: 0.25 V; drain bias: 10 mV
Assumed mobility: 200 cm2/Vs
Empty-trap current: 24.1 pA
Surface potential: 0.7980 V
Depletion width: 28.12 nm
Depletion capacitance: 0.368 uF/cm2
Swing from capacitive divider: 78.58 mV/decade
Poisson shift, interface trap: 3.0000 mV
Poisson shift, trap 1 nm inside: 2.0000 mV
Poisson current drop: 8.272 %
Change on halving mesh: -0.00019 points
Poisson drop at gate 0.15 V: 8.158 %
Poisson drop at gate 0.20 V: 8.218 %
Poisson drop at gate 0.30 V: 8.317 %
Poisson drop at gate 1.00 V: 0.703 %
Swing at 85 C: 96.49 mV/decade
Poisson drop at 85 C: 6.911 %
Mean surface-potential change: 2.273 mV
Network, weak charge / area average: 1.0000
Uniform-charge drop, divider model: 8.42 %
Point-charge drop, electrons 1 nm deep: 7.95 %
Point-charge drop, electrons 2 nm deep: 8.21 %
Network mesh change: -0.014 points
Equivalent shift, 1 nm case: 2.88 mV
Oxide field: 1.65 MV/cm
Mean number of channel electrons: 3.69e-03
Tunnelling estimate, rectangular barrier: 1.8e-20 A
checks complete
```
